Elastic strain in a spherical InAs inclusion in GaAs

**The problem**

A sphere of InAs is embedded in GaAs without any break in the crystal lattice across the interface. Cut free, the InAs would be larger in every direction than the piece of GaAs lattice it replaces, by the fraction e0 = 7.16 percent. This misfit is measured relative to the GaAs lattice. Both materials are modelled as one isotropic linear elastic medium with Poisson ratio ν = 0.31, shear modulus μ and bulk modulus K.

The sphere has radius a, measured on the unstrained GaAs lattice. The matrix is a concentric shell whose outer surface, at radius b, is free of load. An infinite matrix is the limit b → ∞.

The displacement u and the total strain are measured from the unstrained GaAs lattice. The elastic strain is the total strain minus the misfit inside the sphere, and equals the total strain outside it. Stress comes from the elastic strain alone. Negative strain means shortening and negative stress means compression. Strains are given in percent, and stresses and energy densities in units of μ.

**Part (a)**

*Find the general form of the radial displacement in each region, and show that the strain inside the sphere is uniform.*

**Answer.** Nothing in the problem singles out a direction, and the equilibrium strain of a stable linear elastic body is unique, so the displacement is radial and depends on r alone. A radial line element dr changes its length by du, and a circle of radius r acquires the radius r + u. The total strains are therefore

e_r = du/dr = u′,  e_t = u/r,

where e_t applies to both directions perpendicular to the radius.

Let m be the misfit in the region considered: m = e0 inside and m = 0 outside. With the Lamé constant λ, Hooke's law reads

σ_r = λ(e_r + 2e_t − 3m) + 2μ(e_r − m),
σ_t = λ(e_r + 2e_t − 3m) + 2μ(e_t − m).

For the force balance, take a thin shell between r and r + dr and cut it in half by a plane through the centre. The stress on the outer curved surface pulls the half-shell along its axis with force π(r + dr)²σ_r(r + dr). The stress on the inner surface pulls the opposite way with force πr²σ_r(r). The cut face, of area 2πr dr, also pulls back, with force 2πr σ_t dr. Balance requires

d(r²σ_r)/dr = 2rσ_t.

Carrying out the derivative and dividing by r² gives

σ_r′ + 2(σ_r − σ_t)/r = 0.

Now insert Hooke's law. Since m is constant within each region, it drops out of σ_r′, and it cancels in σ_r − σ_t = 2μ(e_r − e_t). Hence

λ(u′ + 2u/r)′ + 2μ[u″ + 2u′/r − 2u/r²] = 0.

The square bracket is itself the derivative of u′ + 2u/r, so

(λ + 2μ)(u′ + 2u/r)′ = 0.

The total volume strain u′ + 2u/r is thus constant in each region. Call the constant 3A. Multiplication by r² turns the left side into a complete derivative:

(r²u)′ = 3Ar²,  r²u = Ar³ + B,  u = Ar + B/r².

In the sphere, B must vanish because the centre does not move. Writing w for the remaining constant there,

inside: u = wr,  e_r = e_t = w;
outside: u = Ar + B/r²,  e_r = A − 2B/r³,  e_t = A + B/r³.

The total strain inside has the same value w at every point and in every direction. The misfit is also uniform, so each normal component of the elastic strain equals w − e0.

**Part (b)**

*Determine the elastic strain inside the sphere for a matrix of finite outer radius b, in terms of K and μ.*

**Answer.** The bulk modulus is K = λ + 2μ/3, so 3λ + 2μ = 3K. The radial stresses are then

inside: σ_r = 3λ(w − e0) + 2μ(w − e0) = 3K(w − e0),
outside: σ_r = 3λA + 2μ(A − 2B/r³) = 3KA − 4μB/r³.

Three conditions fix w, A and B. Write β = B/a³ and q = (a/b)³.

The lattice is continuous at r = a, so u is continuous there. Division by a gives

w = A + β.

The radial stress is continuous at r = a:

3K(w − e0) = 3KA − 4μβ.

The outer surface is free, so σ_r = 0 at r = b, where B/b³ = βq:

3KA = 4μβq.

Substitute the first condition into the second. The terms 3KA cancel:

3K(β − e0) = −4μβ,
β = 3K e0/(3K + 4μ).

The third condition then gives

A = 4μβq/(3K) = 4μq e0/(3K + 4μ).

The elastic strain is

w − e0 = A + β − e0
= [4μq + 3K − (3K + 4μ)] e0/(3K + 4μ)
= −[4μ/(3K + 4μ)](1 − q) e0.

With the abbreviation k = 4μ/(3K + 4μ), the result is

e_el = −k e0 [1 − (a/b)³].

The sign is negative because the matrix keeps the sphere below its free size. If b = a there is no matrix, and the elastic strain vanishes as it must. If b → ∞, then A → 0 and e_el → −k e0. In that limit the radius a has disappeared: classical elasticity contains no length with which a could be compared.

**Part (c)**

*Express k through ν, and calculate the total and the elastic strain inside the sphere for an infinite matrix.*

**Answer.** To relate λ to ν, consider a bar pulled along its axis. Its axial strain is e, its lateral strains are −νe, and its lateral stress is zero:

0 = λ(1 − 2ν)e − 2μνe,  λ = 2μν/(1 − 2ν).

The bulk modulus follows:

K = λ + 2μ/3 = 2μ[3ν + (1 − 2ν)]/[3(1 − 2ν)] = 2μ(1 + ν)/[3(1 − 2ν)].

The denominator of k becomes

3K + 4μ = 2μ[(1 + ν) + 2(1 − 2ν)]/(1 − 2ν) = 6μ(1 − ν)/(1 − 2ν),

and therefore

k = 2(1 − 2ν)/[3(1 − ν)],
1 − k = [3 − 3ν − 2 + 4ν]/[3(1 − ν)] = (1 + ν)/[3(1 − ν)].

For ν = 0.31,

k = 2 × 0.38/(3 × 0.69) = 0.76/2.07 = 0.36715,
1 − k = 1.31/2.07 = 0.63285.

The strains are

total: w = (1 − k)e0 = 0.63285 × 7.16 percent = 4.53 percent,
elastic: e_el = −k e0 = −0.36715 × 7.16 percent = −2.63 percent.

The normal elastic strain is thus about −2.6 percent in each direction. The two strains have opposite signs because they answer different questions. The InAs is stretched by 4.53 percent compared with the GaAs lattice, but it is compressed compared with its own free state. The elastic volume strain, the sum of three equal normal strains, is −7.89 percent.

The factor k measures how the misfit is shared. As ν → 1/2, K/μ grows without limit and k → 0. The sphere then resists compression so strongly that it reaches its free size, while the matrix makes room by changing shape. At ν = 0, by contrast, k = 2/3.

**Part (d)**

*Find the strain in an infinite matrix just outside the sphere, the pressure inside, and the elastic energy with its division between sphere and matrix.*

**Answer.** With A = 0 and B = (1 − k)e0a³, the matrix strains are

e_r = −2(1 − k)e0(a/r)³,  e_t = (1 − k)e0(a/r)³.

At the interface they are −9.06 percent and +4.53 percent. The sphere pushes the matrix outwards, which shortens it along the radius and stretches it around the circumference. The sum e_r + 2e_t is zero, so the matrix is sheared without a change of volume. The radial strain here is larger in magnitude than the elastic strain in the sphere. The interface is therefore where linear theory is under the greatest strain.

The pressure in the sphere is p = −σ_r = 3Kk e0. The definition of k gives 1 − k = 3K/(3K + 4μ), and hence 3Kk = 4μ(1 − k). Thus

p = 4μ(1 − k)e0 = 4 × 0.63285 × 0.0716 μ = 0.181 μ.

These stresses are very large. With μ = 47 GPa the pressure is 8.5 GPa, or about 6.4 GPa with the unequal constants of part (g), while bulk InAs leaves its zinc-blende structure near 7 GPa. The largest shear stress in the matrix, μ(e_t − e_r) = 0.14 μ at the interface, is of the order of the ideal shear strength of a crystal. The linear, coherent model is at the edge of its range here.

The elastic energy density is half the sum of stress times elastic strain. Inside, three equal terms contribute:

½ × 3 × 3K(k e0)² = (3/2)k(3Kk)e0² = 6μk(1 − k)e0².

Outside, the volume strain is zero, which leaves

μ(e_r² + 2e_t²) = μ(4 + 2)B²/r⁶ = 6μB²/r⁶.

Integration over the matrix gives

∫ 4πr² (6μB²/r⁶) dr from a to ∞ = 24πμB²/(3a³) = 8πμ(1 − k)²e0²a³.

Divided by the sphere volume 4πa³/3, this is 6μ(1 − k)²e0². The total energy per sphere volume is the sum

6μ(1 − k)[k + (1 − k)]e0² = 6μ(1 − k)e0² = 2μ(1 + ν)e0²/(1 − ν).

Its value is 6 × 0.63285 × 0.0716² μ = 0.0195 μ. The fraction stored inside is k, or 36.7 percent. Most of the energy lies in the matrix, although the matrix has no misfit of its own.

**Part (e)**

*Compare the volume strain of the sphere with that of a flat InAs film grown coherently on a thick GaAs substrate, using the same isotropic model.*

**Answer.** The thick substrate holds the film to the GaAs lattice spacing in the plane. The total in-plane strain is zero, and both elastic in-plane strains are −e0. The top surface is free, so the stress normal to the film vanishes. If e_z is the elastic strain along the normal,

0 = λ(e_z − 2e0) + 2μe_z,  e_z = 2λe0/(λ + 2μ).

From λ = 2μν/(1 − 2ν) it follows that λ + 2μ = 2μ(1 − ν)/(1 − 2ν), and so λ/(λ + 2μ) = ν/(1 − ν). The elastic volume strain of the film is

−2e0 + 2νe0/(1 − ν) = −2(1 − 2ν)e0/(1 − ν) = −3k e0.

This equals the volume strain of the sphere in an infinite matrix, −7.89 percent. The distribution among directions is different. The film carries −7.16 percent along each in-plane direction and expands along its normal, whereas the sphere carries −2.63 percent along all three. An electronic property that responds only to the volume strain would shift equally in the two cases. One that responds to shear strain would distinguish them. The equality rests on equal, isotropic elastic constants and does not carry over to the real materials. The strain of a film depends on the constants of InAs alone. For a [001] film the volume strain is −2e0(1 − C12/C11), about −6.5 percent with C11 = 83.3 GPa and C12 = 45.3 GPa, and it differs for other growth directions. The sphere with unequal constants in part (g) has about −11 percent.

**Part (f)**

*Two such spheres lie one above the other in an infinite matrix. Does this model give an elastic reason for them to stack?*

**Answer.** Write ε for the total strain, m for the misfit and σ for the stress, with a sum over components understood. The elastic energy is

E = ½∫σ(ε − m) dV.

The term ½∫σε dV is half the work done by the boundary forces, because the body is in equilibrium. At a distant boundary of radius R the stress falls as R⁻³, the displacement as R⁻², and the area grows as R². The work vanishes as R → ∞, so

E = −½∫σm dV.

For a single sphere the integrand is −3p e0. This gives E = (3/2)p e0 = 6μ(1 − k)e0² per sphere volume, in agreement with part (d).

With equal elastic constants everywhere, the fields of two spheres simply add. The interaction energy contains the stress of one sphere multiplied by the misfit of the other. Since the misfit is the same in all directions, only the sum of the three normal stresses enters. That sum is 3K times the volume strain, which part (d) showed to be zero outside a sphere. The interaction energy is therefore zero at every separation, and the model gives no elastic preference for stacking. An elastic preference must come from something omitted here, such as a nearby free surface or cubic anisotropy. A difference in shear modulus between spheres and matrix can also make the spheres interact. In an infinite isotropic matrix, however, that interaction depends only on their distance, so it cannot favour the vertical direction.

**Part (g)**

*How firmly does the model fix the figure found in part (c)? Consider the size of the matrix, the elastic constants and the choice of reference length.*

**Answer.** A finite matrix lowers the magnitude of the elastic strain by the relative amount (a/b)³, according to part (b). The strain is −1.85 percent for b/a = 1.5, −2.53 percent for b/a = 3 and −2.63 percent for b/a = 10. A concentric matrix ten times the radius of the sphere is thus practically infinite. These values do not describe a dot below a flat surface, where spherical symmetry is lost.

For a matrix at least ten times the radius of the sphere, the finite size changes the strain by at most 0.1 percent of its value. An error of 0.01 in the Poisson ratio changes it by about 4 percent of its value. This follows from the derivative of k,

dk/dν = (2/3)[−2(1 − ν) + (1 − 2ν)]/(1 − ν)² = −2/[3(1 − ν)²],

which is negative. With the same misfit, the elastic strain is −3.18 percent for ν = 0.25 and −2.20 percent for ν = 0.35.

Equal elastic constants are also an assumption. Suppose that the sphere has its own bulk modulus K_i while the infinite matrix has shear modulus μ. With A = 0 and β = w, stress continuity reads

3K_i(w − e0) = −4μw.

Put w = e_el + e0 and collect the terms in e_el:

(3K_i + 4μ)e_el = −4μe0,  e_el = −4μe0/(3K_i + 4μ).

A more compressible sphere is compressed more, and a stiffer matrix compresses it more. Real InAs and GaAs have different elastic constants and cubic rather than isotropic elasticity, so the calculated figure belongs to the uniform model and is not a prediction for a real inclusion. With K_i = 58 GPa for InAs and a direction-averaged μ = 47 GPa for GaAs, the last formula gives about −3.7 percent. Only about half of the step from −2.6 percent comes from the softer sphere. The value ν = 0.31 is the Poisson ratio C12/(C11 + C12) of GaAs for a load along a cube axis. The direction-averaged constants K = 75.5 GPa and μ = 47 GPa correspond to ν = 0.24, and a uniform medium with them already gives about −3.2 percent. The figure −3.7 is also linear. The stiffening of InAs under pressure and the nonlinearity of the matrix lower its magnitude by a few tenths of a percent.

Finally, the elastic strain was obtained by subtracting two strains that both refer to the GaAs lattice. Relative to the free InAs lattice, the fractional change of length is

(1 + w)/(1 + e0) − 1 = (w − e0)/(1 + e0) = e_el/(1 + e0).

Numerically this is 1.0453/1.0716 − 1, or −2.45 percent. The two figures describe the same deformation with different reference lengths. They differ by about k e0², a term of second order in the misfit, which linear elasticity does not control. The converted value is not a nonlinear solution. It shows the size of one second-order term, while others, such as those from the large strains in the matrix near the interface, are not derived here. For the uniform model with ν = 0.31, the answer is best stated as about −2.6 percent in linear theory, referred to the GaAs lattice. The second digit depends on that convention and on the nonlinear terms left out. Simple finite-strain laws with the same ν (Saint Venant–Kirchhoff, neo-Hookean, Hencky) move the value to about −2.5 percent on the same reference.

The result also requires a coherent interface. If dislocations form there, they take up part of the misfit, and the e0 used here no longer describes what the elastic strain has to accommodate.
